# Jacob-Wick helicity states and the partial-wave series for two-particle scattering

## Why helicity states

For spinless particles the scattering amplitude is a sum of Legendre polynomials, one for each orbital angular momentum. If the particles have spin and the force depends on it, only the total angular momentum is guaranteed to be conserved. An expansion in spin components along a fixed axis remains possible, but these components mix under rotations, so it needs Clebsch-Gordan sums over orbital and spin states. Helicity, the spin component along a particle's own momentum, does not change under rotations, so the total angular momentum $J$ can be used directly.

There is a price. The second particle moves opposite to the first, and the phase of its state must be fixed. In the example below, two spin-1/2 particles are prepared in a spin singlet. If the phase is dropped from the states while the usual coefficients are kept, the prepared state is a triplet, and the differential cross section at $60^\circ$ comes out as 2.14 instead of 3.00 fm²/sr.

## One particle, and the second particle

Set $\hbar=1$. Rotations are active, $R(\alpha,\beta,\gamma)=e^{-i\alpha J_z}e^{-i\beta J_y}e^{-i\gamma J_z}$, so that

$$D^J_{m'm}(\alpha,\beta,\gamma)=e^{-im'\alpha}d^J_{m'm}(\beta)e^{-im\gamma},\qquad d^J_{m'm}(\beta)=\langle Jm'|e^{-i\beta J_y}|Jm\rangle .$$

Take a massive particle at rest in $|s,\lambda\rangle$ and boost it along $z$ with $B_z$. Since $B_z$ commutes with $J_z$, the state $|pz,\lambda\rangle=B_z|s,\lambda\rangle$ has $J_z=\lambda$. Orbital angular momentum has no component along the momentum, so $\lambda$ is the helicity. It is the eigenvalue of $\mathbf J\cdot\mathbf p/p$, a scalar under rotations; a rotated state therefore keeps its $\lambda$.

Particle 2 must move along $-z$. We turn it with $e^{-i\pi J_y}$, and first need the effect of this rotation at rest. For spin 1/2,

$$e^{-i\pi\sigma_y/2}=-i\sigma_y=\begin{pmatrix}0&-1\\1&0\end{pmatrix},$$

so up becomes down, and down becomes minus up. A spin $s$ is the symmetric state of $2s$ spins 1/2, with $s+\lambda$ up and $s-\lambda$ down. Each down spin contributes one minus sign:

$$e^{-i\pi J_y}|s,\lambda\rangle=(-1)^{s-\lambda}|s,-\lambda\rangle .$$

The Jacob-Wick convention removes this sign:

$$\chi_{\lambda_2}=(-1)^{s_2-\lambda_2}e^{-i\pi J_y}|pz,\lambda_2\rangle .$$

The rotation turns a boost along $z$ into one along $-z$, so $e^{-i\pi J_y}B_z=B_{-z}e^{-i\pi J_y}$. As $s_2-\lambda_2$ is an integer, the two signs multiply to one and

$$\chi_{\lambda_2}=B_{-z}|s_2,-\lambda_2\rangle .$$

For $p\to0$ this is the rest state $|s_2,-\lambda_2\rangle$: positive helicity along $-z$ means negative spin projection on $z$. A massless particle has no rest state. There the first formula for $\chi$ is taken as the definition, and only physical helicities are admitted.

## The pair and its angular momentum

Work in the centre-of-mass frame, with distinguishable particles. Write $h=(\lambda_1,\lambda_2)$ and $\lambda=\lambda_1-\lambda_2$. The product $|0;h\rangle$ of $|pz,\lambda_1\rangle$ and $\chi_{\lambda_2}$ has $J_z=\lambda$. Rotate the pair as a whole:

$$|\Omega;h\rangle=U(R_\Omega)|0;h\rangle,\qquad R_\Omega=R(\phi,\theta,-\phi).$$

The last angle $-\phi$ makes $R_\Omega=1$ at $\theta=0$ for every $\phi$. Energy and total momentum are common factors and are removed, leaving $\langle\Omega';h'|\Omega;h\rangle=\delta(\Omega'-\Omega)\delta_{h'h}$, where $\int d\Omega\,\delta(\Omega'-\Omega)=1$.

Define

$$|JM;h\rangle=N_J\int d\Omega\;D^{J*}_{M\lambda}(R_\Omega)\,|\Omega;h\rangle .$$

To see that this has angular momentum $J,M$, let the third angle be arbitrary. Since $R(\phi,\theta,\gamma)=R_\Omega e^{-i(\gamma+\phi)J_z}$, both $D^J_{M\lambda}(R)$ and $U(R)|0;h\rangle$ acquire the factor $e^{-i(\gamma+\phi)\lambda}$. It cancels in $D^{J*}_{M\lambda}(R)U(R)|0;h\rangle$. We may therefore average over $\gamma$ (over $4\pi$ if $J$ is half-integer) and integrate over all rotations, with the measure $dR$ normalized to $\int dR=4\pi$. This measure is unchanged by $R\to R'^{-1}R$, hence

$$U(R')|JM;h\rangle=N_J\int dR\,D^{J*}_{M\lambda}(R'^{-1}R)U(R)|0;h\rangle .$$

Now use $D^J_{M\lambda}(R'^{-1}R)=\sum_{M'}D^J_{MM'}(R'^{-1})D^J_{M'\lambda}(R)$ and unitarity, $D^J_{MM'}(R'^{-1})=D^{J*}_{M'M}(R')$. The complex conjugate gives

$$U(R')|JM;h\rangle=\sum_{M'}D^J_{M'M}(R')|JM';h\rangle ,$$

which is the transformation law of an angular-momentum multiplet.

For the normalization we need

$$A_{MM'}=\int dR\,D^J_{M\lambda}(R)D^{J'*}_{M'\lambda}(R).$$

Shifting the integration variable shows $D^J(R')A=A\,D^{J'}(R')$ for every $R'$. By Schur's lemma $A=0$ if $J\ne J'$, and $A=a\,\mathbb 1$ if $J=J'$. The trace fixes $a$: unitarity gives $\sum_M|D^J_{M\lambda}|^2=1$, so $(2J+1)a=4\pi$. The $\gamma$ phases cancel again, and

$$\int d\Omega\,D^J_{M\lambda}(R_\Omega)D^{J'*}_{M'\lambda}(R_\Omega)=\frac{4\pi}{2J+1}\delta_{JJ'}\delta_{MM'} .$$

Unit norm requires $N_J^2\,4\pi/(2J+1)=1$, thus $N_J=\sqrt{(2J+1)/4\pi}$.

These states are complete. Let $|JM;\alpha\rangle$ be any multiplet of the pair. Then

$$\langle JM;\alpha|\Omega;h\rangle=\sum_{M'}D^J_{MM'}(R_\Omega)\langle JM';\alpha|0;h\rangle ,$$

and only $M'=\lambda$ survives, because $|0;h\rangle$ has $J_z=\lambda$. Its angular dependence is that of the states already built, so it is a combination of them. Consequently

$$|\Omega;h\rangle=\sum_{J\ge|\lambda|}\sum_M N_J\,D^J_{M\lambda}(R_\Omega)\,|JM;h\rangle ,$$

with $J$ in integer steps.

## What the phase does: the link to LS coupling

Couple the spins to $S$ and add orbital angular momentum $L$. In the relativistic case, spin here labels states made by pure boosts from rest. Evaluate $\langle J\lambda;LS|0;h\rangle$ in two ways. At the direction $z$ only $Y_{L0}=\sqrt{(2L+1)/4\pi}$ is nonzero, and the spin state is $|s_1\lambda_1\rangle|s_2,-\lambda_2\rangle$ with no extra sign, owing to the phase in $\chi$. This gives

$$\sqrt{\tfrac{2L+1}{4\pi}}\,\langle L0\,S\lambda|J\lambda\rangle\langle s_1\lambda_1\,s_2,-\lambda_2|S\lambda\rangle .$$

The expansion of $|0;h\rangle$ gives $N_J\langle J\lambda;LS|J\lambda;h\rangle$. Dividing by $N_J$, and noting that rotational invariance makes the overlap independent of $M$,

$$C^J_{LS,h}\equiv\langle JM;LS|JM;h\rangle=\sqrt{\tfrac{2L+1}{2J+1}}\,\langle L0\,S\lambda|J\lambda\rangle\langle s_1\lambda_1\,s_2,-\lambda_2|S\lambda\rangle .$$

Parity follows from this. Write $-h=(-\lambda_1,-\lambda_2)$. Reversing all projections multiplies the two Clebsch-Gordan coefficients by $(-1)^{L+S-J}$ and $(-1)^{s_1+s_2-S}$, so $C^J_{LS,-h}=(-1)^{L-J+s_1+s_2}C^J_{LS,h}$. The parity of an LS state is $(-1)^L$ times the intrinsic parities $\eta_1\eta_2$. Therefore

$$P|JM;h\rangle=\eta_1\eta_2(-1)^{J-s_1-s_2}|JM;-h\rangle .$$

The series below does not require parity conservation.

## The partial-wave series

First fix the factor between $f$ and the S-matrix. At large $r$, with $j_l(pr)\to\sin(pr-l\pi/2)/pr$, a plane wave becomes

$$e^{ipz}\to\frac1{2ipr}\sum_l(2l+1)P_l(\cos\theta)\left[e^{ipr}-(-1)^le^{-ipr}\right].$$

Because $\sum_l(2l+1)P_l(\cos\theta)=4\pi\,\delta(\Omega-0)$, with $0$ denoting the direction $z$, the outgoing part is $(2\pi/ip)\,\delta(\Omega-0)\,e^{ipr}/r$. A short-ranged interaction replaces the delta function by the matrix element of $S$. The scattered part is what has been added. Spin only attaches labels to the waves, so for elastic scattering from $h=(\lambda_a,\lambda_b)$ to $h'=(\lambda_c,\lambda_d)$,

$$f_{h'h}(\theta,\phi)=\frac{2\pi}{ip}\langle\Omega;h'|S-1|0;h\rangle,\qquad \frac{d\sigma}{d\Omega}=|f_{h'h}|^2 .$$

Let $\lambda=\lambda_a-\lambda_b$ and $\mu=\lambda_c-\lambda_d$. Rotational invariance makes $S$ diagonal in $J$ and $M$ and independent of $M$. Write $S=1+iT$. In the expansion of the initial state, $D^J_{M\lambda}(1)=\delta_{M\lambda}$; the final bra supplies $D^{J*}_{M\mu}(R_\Omega)$. Hence

$$f_{h'h}=\frac{2\pi}{ip}\sum_J\frac{2J+1}{4\pi}\,D^{J*}_{\lambda\mu}(R_\Omega)\,i\,T^J_{h'h}.$$

The factors combine to $1/2p$, and $D^{J*}_{\lambda\mu}(\phi,\theta,-\phi)=[e^{-i\lambda\phi}d^J_{\lambda\mu}(\theta)e^{i\mu\phi}]^*$. The result is

$$\boxed{f_{h'h}(\theta,\phi)=\frac1{2p}\sum_J(2J+1)\,T^J_{h'h}\,e^{i(\lambda-\mu)\phi}\,d^J_{\lambda\mu}(\theta)}$$

with $J\ge\max(|\lambda|,|\mu|)$. The factor $2J+1$ comes from the two normalizations $N_J$. The initial index stands first on $d$ because the incoming pair selects $M=\lambda$.

Had we used $R(\phi,\theta,0)$ for the final pair, its state would carry an extra constant phase at each $\phi$ and the azimuthal factor would be $e^{i\lambda\phi}$; cross sections for definite helicities would be the same.

## Limits and conservation laws

**No spin.** Then $d^J_{00}=P_J$ and $T^J=-i(e^{2i\delta_J}-1)=2e^{i\delta_J}\sin\delta_J$. The series becomes $f=p^{-1}\sum_J(2J+1)e^{i\delta_J}\sin\delta_J\,P_J(\cos\theta)$, the usual one.

**Forward and backward directions.** From $d^J_{\lambda\mu}(0)=\delta_{\lambda\mu}$, forward scattering needs $\mu=\lambda$. At $\theta=\pi$ the rotation formula gives $d^J_{\lambda\mu}(\pi)=(-1)^{J-\mu}\delta_{\lambda,-\mu}$, so backward scattering needs $\mu=-\lambda$. Both express conservation of $J_z$. Near $\theta=0$, expand $e^{-i\theta J_y}$: each $J_y$ changes the projection by one unit, so every term of the series starts at order $\theta^{|\lambda-\mu|}$ or higher.

**Total cross section.** Integrating $|f|^2$ with the orthogonality relation removes products of different $J$:

$$\sigma_h=\frac1{4p^2}\sum_{J,h'}(2J+1)^2\frac{4\pi}{2J+1}|T^J_{h'h}|^2=\frac{\pi}{p^2}\sum_{J,h'}(2J+1)|T^J_{h'h}|^2 .$$

If scattering is purely elastic, $S^\dagger S=1$ gives $T^\dagger T=-i(T-T^\dagger)$, whose diagonal element is $\sum_{h'}|T^J_{h'h}|^2=2\,\mathrm{Im}\,T^J_{hh}$. Since $d^J_{\lambda\lambda}(0)=1$, the forward amplitude has $\mathrm{Im}f_{hh}(0)=(1/2p)\sum_J(2J+1)\mathrm{Im}\,T^J_{hh}$. Therefore $\sigma_h=(4\pi/p)\,\mathrm{Im}f_{hh}(0)$, the optical theorem.

**Where it fails.** A Coulomb force distorts the waves at all distances, so the asymptotic form used for $f$ does not hold. An external field that selects a direction breaks rotational invariance: it can mix different $J$, and even where it does not, the matrix elements of $S$ may depend on $M$. Identical particles need symmetrized or antisymmetrized states.

## A relativistic case: annihilation through a vector particle

Let a Dirac particle and its antiparticle, mass $m$ and energy $E$ each, annihilate at lowest order through one vector particle into another such pair of mass $m'$. The current $j^\nu=\bar v\gamma^\nu u$ is conserved. In the centre-of-mass frame the total momentum is $(2E,\mathbf 0)$, so conservation means $j^0=0$. What remains is a spatial vector, which has $J=1$. The angular factor of the series came only from rotational invariance, so it also holds when the final pair differs from the initial one. The amplitude must then be proportional to $e^{i(\lambda-\mu)\phi}d^1_{\lambda\mu}(\theta)$.

The sizes follow from the spinors. With two-component spinors $\xi$ and $\eta$, the particle moving along $+z$ and the antiparticle along $-z$,

$$u=\begin{pmatrix}\sqrt{E+m}\,\xi\\ \sqrt{E-m}\,\sigma_z\xi\end{pmatrix},\qquad v=\begin{pmatrix}-\sqrt{E-m}\,\sigma_z\eta\\ \sqrt{E+m}\,\eta\end{pmatrix},$$

$$\bar v\gamma^iu=(E+m)\,\eta^\dagger\sigma_i\xi-(E-m)\,\eta^\dagger\sigma_z\sigma_i\sigma_z\xi .$$

As $\sigma_z\sigma_i\sigma_z$ equals $\sigma_z$ for $i=z$ and $-\sigma_i$ for $i=x,y$, the longitudinal part is $2m\,\eta^\dagger\sigma_z\xi$ and the transverse part is $2E\,\eta^\dagger\sigma_i\xi$. The antiparticle spinor is $v=i\gamma^2u'^*$, with $u'$ the particle spinor of the same momentum and spin state $\xi'$. Its lower component gives $\eta=-i\sigma_y\xi'^*$, whose $z$ projection is opposite to that of $\xi'$. Equal helicities mean opposite spins along $z$, so $\eta=\xi$ up to a phase and only $\eta^\dagger\sigma_z\xi=\pm1$ survives; opposite helicities make $\eta$ orthogonal to $\xi$, and only $\eta^\dagger\sigma_{x,y}\xi$ survive, each of modulus 1. Equal helicities ($\lambda=0$) give a vector of length $2m$; opposite helicities ($\lambda=\pm1$) give two transverse components of size $2E$, hence length $2\sqrt2E$. The equal-helicity amplitude is smaller by $m/(\sqrt2E)$ and vanishes for massless particles. Both the angular law and these sizes were tested with explicit Dirac spinors.

## Worked example: two spin-1/2 particles

Take distinguishable particles with $p=0.5$ fm⁻¹ and model phase shifts $60^\circ$ in ${}^1S_0$, $30^\circ$ in ${}^3S_1$ and $20^\circ$ in ${}^3P_0$; all others are zero. Let $f_X=e^{i\delta_X}\sin\delta_X/p$:

- ${}^1S_0$: $f_s=0.866+1.500i$ fm
- ${}^3S_1$: $f_t=0.866+0.500i$ fm
- ${}^3P_0$: $f_P=0.643+0.234i$ fm

In each channel $T=2pf_X$. Let $+$ and $-$ denote helicities $\pm1/2$. The LS coefficients are:

- ${}^1S_0$: $1/\sqrt2$ for $++$ and $-1/\sqrt2$ for $--$
- ${}^3P_0$: $-1/\sqrt2$ for both
- ${}^3S_1$: $1/\sqrt6$ for $++$ and $--$, and $1/\sqrt3$ for $+-$ and $-+$

Multiplying final coefficient, $T$ and initial coefficient,

$$T^0_{++,++}=p(f_s+f_P),\quad T^0_{--,++}=p(-f_s+f_P),$$
$$T^1_{++,++}=T^1_{--,++}=\tfrac13pf_t,\quad T^1_{+-,++}=T^1_{-+,++}=\tfrac{\sqrt2}3pf_t .$$

For example, $T^0_{++,++}=0.5\,(1.509+1.734i)=0.754+0.867i$.

The functions $d^1_{0\mu}$ are the $z$ components of the rotated unit vectors $|1,\pm1\rangle=\mp(\hat x\pm i\hat y)/\sqrt2$ and $|1,0\rangle=\hat z$. Rotation about $y$ sends $\hat x$ to $\hat x\cos\theta-\hat z\sin\theta$ and $\hat z$ to $\hat z\cos\theta+\hat x\sin\theta$. Thus $d^1_{00}=\cos\theta$ and $d^1_{0,\pm1}=\pm\sin\theta/\sqrt2$. At $\phi=0$ the series gives

$$f_{++,++}=\tfrac12(f_s+f_P+f_t\cos\theta),\quad f_{--,++}=\tfrac12(-f_s+f_P+f_t\cos\theta),$$
$$f_{+-,++}=\tfrac12f_t\sin\theta,\quad f_{-+,++}=-\tfrac12f_t\sin\theta .$$

At $60^\circ$, $f_{++,++}=\frac12(0.866+0.643+0.433)+\frac i2(1.500+0.234+0.250)=0.971+0.992i$ fm, and $|f_{++,++}|^2=1.927$ fm²/sr. The other final states give 0.269 ($--$) and 0.1875 for each of $+-$ and $-+$. Their sum is 2.571 fm²/sr.

For general $\theta$, put $a=\frac12(f_P+f_t\cos\theta)$. Since $|\frac12f_s+a|^2+|-\frac12f_s+a|^2=\frac12|f_s|^2+2|a|^2$, the singlet does not interfere with the triplet in the sum over final helicities:

$$\sum_{h'}|f_{h',++}|^2=\tfrac12\left[|f_s|^2+|f_P|^2+|f_t|^2+2\,\mathrm{Re}(f_P^*f_t)\cos\theta\right].$$

The fall from 2.908 fm²/sr at $0^\circ$ to 1.560 at $180^\circ$ is thus interference between ${}^3P_0$ and ${}^3S_1$. It drops out of the total, $2\pi(|f_s|^2+|f_P|^2+|f_t|^2)=28.07$ fm² $=280.7$ mb. The optical theorem gives the same value: $4\pi\times1.117/0.5=28.07$ fm².

## The phase in a measurable quantity

At the incident direction, $|++\rangle$ has spins $\uparrow\downarrow$ and $|--\rangle$ has $\downarrow\uparrow$. Therefore $(|++\rangle-|--\rangle)/\sqrt2$ is the singlet. The LS coefficients also give the amplitudes from $--$: $f_{++,--}=f_{--,++}$, $f_{--,--}=f_{++,++}$, and those to $+-$ and $-+$ equal the ones from $++$. Subtracting, the singlet goes to $++$ with amplitude $f_s/\sqrt2$, to $--$ with $-f_s/\sqrt2$, and not to $+-$ or $-+$. The summed cross section is $|f_s|^2=3.00$ fm²/sr at every angle.

Now omit $(-1)^{s_2-\lambda_2}$ from the states. It is $+1$ for $\lambda_2=1/2$ and $-1$ for $\lambda_2=-1/2$, so $|--\rangle$ changes sign. The same coefficients then prepare $(\uparrow\downarrow+\downarrow\uparrow)/\sqrt2$, whose singlet weight is 0. Adding the amplitudes instead of subtracting them gives

$$|f_P+f_t\cos\theta|^2+|f_t|^2\sin^2\theta=2.14\ \text{fm}^2/\text{sr at }60^\circ .$$

The phase itself is a convention. If $|h\rangle$ is replaced by $e^{i\alpha_h}|h\rangle$ everywhere, the matrix elements of $T$ and the coefficients of a given physical state acquire compensating phases, and no observable changes. Cross sections between definite helicities do not even require this care, since they contain only $|f_{h'h}|^2$. An error arises when coherent superpositions are formed with states from one convention and coefficients from another.

The numerical output also lists the largest deviations found when the normalization, the LS overlaps and the series were compared with independent calculations for spins 1/2 and 1.

## Computed values

```
relative momentum p = 0.500 fm^-1
phase shift 1S0 = 60.0 degrees
phase shift 3S1 = 30.0 degrees
phase shift 3P0 = 20.0 degrees
exp(i delta) sin(delta)/p for 1S0 = 0.86603 +1.50000 i fm
exp(i delta) sin(delta)/p for 3S1 = 0.86603 +0.50000 i fm
exp(i delta) sin(delta)/p for 3P0 = 0.64279 +0.23396 i fm
T^0 for ++ -> ++ = 0.75441 +0.86698 i (dimensionless)
T^0 for ++ -> -- = -0.11162 -0.63302 i (dimensionless)
T^1 for ++ -> ++ = 0.14434 +0.08333 i (dimensionless)
T^1 for ++ -> +- = 0.20412 +0.11785 i (dimensionless)
T^1 for ++ -> -+ = 0.20412 +0.11785 i (dimensionless)
T^1 for ++ -> -- = 0.14434 +0.08333 i (dimensionless)
scattering angle theta = 60.0 degrees, phi = 0
f for ++ -> ++ = 0.97091 +0.99198 i fm
  |f|^2 for ++ -> ++ = 1.92669 fm^2/sr
f for ++ -> +- = 0.37500 +0.21651 i fm
  |f|^2 for ++ -> +- = 0.18750 fm^2/sr
f for ++ -> -+ = -0.37500 -0.21651 i fm
  |f|^2 for ++ -> -+ = 0.18750 fm^2/sr
f for ++ -> -- = 0.10489 -0.50802 i fm
  |f|^2 for ++ -> -- = 0.26909 fm^2/sr
++ summed over final helicities, 0 degrees: 2.90760 fm^2/sr
++ summed over final helicities, 60 degrees: 2.57078 fm^2/sr
++ summed over final helicities, 90 degrees: 2.23396 fm^2/sr
++ summed over final helicities, 120 degrees: 1.89713 fm^2/sr
++ summed over final helicities, 180 degrees: 1.56031 fm^2/sr
total cross section from ++ = 28.0727 fm^2 = 280.727 mb
Im f(0) for ++ -> ++ = 1.11698 fm
4 pi Im f(0)/p = 28.0727 fm^2
singlet weight, correct phase = 1.000
singlet weight, phase omitted = 0.000
singlet at 60 degrees, correct phase = 3.00000 fm^2/sr
same coefficients, phase omitted = 2.14156 fm^2/sr
largest normalization error = 1.2e-14 (dimensionless)
largest LS-overlap error = 5.6e-16 (dimensionless)
largest random-series error = 3.1e-15 (units of 1/p)
largest Dirac-test error = 8.9e-14 (energy squared)
```
